# Does a temperature plateau in growth per cycle prove self-limiting growth?

**The argument under review**

Suppose a manuscript describes pulsed growth of GaAs(100) from trimethylgallium in hydrogen. Each cycle has a metal pulse, a purge, and a supply of the group-V reactant. With the pulse held at 1 s, the growth per cycle changes by about 6 % between 850 and 950 K and lies close to one monolayer. The authors argue that chemical reaction rates depend strongly on temperature while their growth per cycle does not, so the surface must have filled and stopped reacting: the growth is self-limiting.

The first premise holds for reactions with an appreciable energy barrier, and the second is what was measured. The question is whether the conclusion follows from them. Self-limitation is a statement about dose: once the surface is full, more precursor adds no more film. The reported measurement varies temperature at one pulse length. To see what it can establish, I compare two surfaces fed through the same gas. One stops reacting when a monolayer is complete, and the other never stops.

**Transport through the gas**

Let the precursor have a small mole fraction \(x(z,t)\) in a carrier gas at fixed pressure \(P\). It crosses a stagnant layer from a cold edge at \(z=0\), temperature \(T_{\rm in}\), to the wafer at \(z=\delta\), temperature \(T_s\). The temperature is linear in \(z\) and constant in time. Write \(\tau=T/T_{\rm in}\), with wafer value \(\tau_s\). The flux toward the wafer is

\[
J=-nD\left(\frac{\partial x}{\partial z}+\alpha x\frac{d\ln T}{dz}\right),
\]

where \(n=P/k_BT\) is the gas number density and \(D\) the diffusion coefficient. The second term is thermal diffusion. For \(\alpha>0\) it drives the heavy precursor toward the cold side, away from the wafer.

The two terms combine if we define \(Y=x\tau^\alpha\), because

\[
\frac{\partial Y}{\partial z}
=\tau^\alpha\left(\frac{\partial x}{\partial z}
+\alpha x\frac{d\ln T}{dz}\right)
=-\frac{\tau^\alpha J}{nD}.
\]

At fixed pressure \(n=n_{\rm in}/\tau\), and I take \(D=D_{\rm in}\tau^m\). Hence \(nD=n_{\rm in}D_{\rm in}\tau^{m-1}\), and

\[
\frac{\partial Y}{\partial z}
=-\frac{\tau^qJ}{n_{\rm in}D_{\rm in}},
\qquad q=\alpha+1-m .
\]

At the cold edge \(\tau=1\), so \(Y=x_{\rm edge}\). Integration across the layer gives

\[
x_{\rm edge}(t)-Y_s(t)
=\frac{1}{n_{\rm in}D_{\rm in}}\int_0^\delta \tau^qJ(z,t)\,dz. \tag{1}
\]

At the wafer, precursor is captured irreversibly:

\[
J_s=n_sk_s(T_s)\,x_s f .
\]

Here \(k_s\) is a capture velocity and \(f\) the fraction of the surface still able to react. Solving for \(x_s\) and multiplying by \(\tau_s^\alpha\) gives

\[
Y_s=\frac{R_sJ_s}{f},\qquad
R_s=\frac{\tau_s^\alpha}{n_sk_s}. \tag{2}
\]

**From flux to growth per cycle**

One could assume a steady flux during the pulse. In the example below the crude estimate \(\delta^2/D_{\rm in}\) is 0.25 s, but it uses the cold-edge diffusivity; with an absorbing wafer at 900 K the slowest relaxation of the layer takes about 0.01 s, short against the pulse. The assumption is in any case not needed. Conservation of precursor reads

\[
n\frac{\partial x}{\partial t}=-\frac{\partial J}{\partial z}.
\]

Integrate this from before the pulse until the purge is complete. The layer is empty at both times and \(n\) does not depend on time, so the left side gives zero. Therefore \(G=\int J\,dt\) is the same at every \(z\), and it equals the number of metal atoms captured per unit area.

Now integrate (1) over the same interval and insert (2). With the dose defined as \(E=\int x_{\rm edge}\,dt\),

\[
E=R_{\rm tr}G+R_s\int\frac{J_s}{f}\,dt,
\qquad
R_{\rm tr}=\frac{\delta M}{n_{\rm in}D_{\rm in}}. \tag{3}
\]

Here \(M\) is the average of \(\tau^q\) over the layer. Since \(\tau\) is linear in \(z\), \(dz/\delta=d\tau/(\tau_s-1)\), and for \(q\neq-1\)

\[
M=\frac{1}{\tau_s-1}\int_1^{\tau_s}\tau^q\,d\tau
=\frac{\tau_s^{q+1}-1}{(q+1)(\tau_s-1)} .
\]

Let \(N\) be the number of metal sites per unit area in one monolayer, taken as independent of temperature. I assume that every captured metal atom becomes part of the GaAs film. This requires enough group-V reactant, either present during the metal pulse or supplied afterwards.

*Continuous surface.* The surface never fills, so \(f=1\) and the last integral in (3) is \(G\). The number of monolayers per cycle is \(\Theta=G/N\):

\[
\Theta=\frac{E}{N(R_{\rm tr}+R_s)}. \tag{4}
\]

*Self-limiting surface.* Here \(f=1-\theta\), where \(\theta\) is the coverage, and \(J_s=N\,d\theta/dt\). The last integral in (3) becomes

\[
\int_0^\theta\frac{N\,d\theta'}{1-\theta'}=-N\ln(1-\theta),
\]

so that

\[
N\left[R_{\rm tr}\theta-R_s\ln(1-\theta)\right]=E. \tag{5}
\]

At small coverage \(-\ln(1-\theta)\approx\theta\), and (5) reduces to (4). At large dose the logarithm must grow without bound, so \(\theta\to1\). The two surfaces therefore start alike and part as the monolayer fills: gradually from the start if surface capture is the main resistance, and only near completion if gas transport is.

Both laws contain the dose but not the shape of the pulse. I tested this by direct integration of the time-dependent diffusion equation for the self-limiting surface at 850 K. A 1 s pulse at the feed mole fraction was replaced by 0.5 s at 1.6 times that value, followed by 1 s at 0.2 times. The dose is unchanged, since \(0.5\times1.6+1\times0.2=1\). The final coverages agreed to within 0.001 monolayer.

**Why the chemical barrier disappears from view**

Suppose \(k_s\) is thermally activated with energy \(E_a\). At fixed dose, define the apparent activation energy of continuous growth by

\[
E_{\rm app}=-\frac{d\ln\Theta}{d(1/k_BT_s)}
=k_BT_s\frac{d\ln\Theta}{d\ln T_s}.
\]

Since \(\Theta\propto1/(R_{\rm tr}+R_s)\),

\[
E_{\rm app}=-\frac{k_BT_s}{R_{\rm tr}+R_s}
\left(R_{\rm tr}\frac{d\ln R_{\rm tr}}{d\ln T_s}
+R_s\frac{d\ln R_s}{d\ln T_s}\right).
\]

From (2), with \(n_s\propto1/T_s\), we have \(R_s\propto T_s^{1+\alpha}e^{E_a/k_BT_s}\). Its logarithmic derivative is \(1+\alpha-E_a/k_BT_s\). With \(\delta\), \(P\) and \(T_{\rm in}\) held fixed, the temperature dependence of \(R_{\rm tr}\) is that of \(M\). Thus

\[
E_{\rm app}=
\frac{R_s\,[E_a-(1+\alpha)k_BT_s]+R_{\rm tr}E_{\rm tr}}
{R_s+R_{\rm tr}},
\qquad
E_{\rm tr}=-k_BT_s\frac{d\ln M}{d\ln T_s}. \tag{6}
\]

Differentiating the integral form of \(M\) gives \(dM/d\tau_s=(\tau_s^q-M)/(\tau_s-1)\), and hence

\[
E_{\rm tr}=-k_BT_s\,\frac{\tau_s}{\tau_s-1}
\left(\frac{\tau_s^q}{M}-1\right).
\]

The chemical barrier is weighted by the surface's share of the total resistance. When capture is fast, \(R_s\ll R_{\rm tr}\), the barrier is still there but hardly affects the growth rate. The missing step in the manuscript's argument is this possibility: a fast reaction waiting for gas looks insensitive to temperature, just as a finished reaction does.

The transport plateau is generally only approximate. In this model it becomes exactly flat when \(R_s/R_{\rm tr}\to0\) and \(q=0\), because then \(M=1\) at every wafer temperature. A direct integration with \(\alpha=m-1=0.75\), and with \(k_s\) multiplied by \(10^4\) to approach this limit, changed by less than 0.001 % from 850 to 950 K; equation (4) gives 0.00045 %. The limit is formal, since so fast a capture would exceed the rate at which molecules strike the wafer. Even perfect flatness would not settle the question.

**Numbers for the GaAs case**

I use rough illustrative values: \(P=76\) Torr, \(T_{\rm in}=300\) K, \(\delta=1\) cm, \(D_{\rm in}=4\) cm²/s, \(m=1.75\), \(\alpha=0.5\), and a feed mole fraction of \(6.0\times10^{-5}\). The capture velocity is 10 cm/s at 700 K, with \(E_a=1.30\) eV. A monolayer is 0.2825 nm thick and contains \(N=6.265\times10^{14}\) Ga sites per cm².

At 900 K, \(M=0.853\), \(R_{\rm tr}=8.717\times10^{-20}\) cm² s and \(R_s=0.177\times10^{-20}\) cm² s. For continuous growth during a 1 s pulse,

\[
\Theta=\frac{6.0\times10^{-5}\times1}
{(6.265\times10^{14})(8.894\times10^{-20})}
=1.077,
\]

which is \(1.077\times0.2825=0.304\) nm per cycle. A value near one monolayer is thus no proof of self-limitation either. The continuous surface deposits exactly one monolayer if the pulse happens to last 0.929 s.

For the self-limiting surface, dividing (5) by \(NR_{\rm tr}\) gives

\[
\theta-0.0203\ln(1-\theta)=1.099 .
\]

The solution is \(\theta=0.994\), or 0.281 nm. With the pulse fixed at 1 s, the growth per cycle in nm is:

| \(T_s\) (K) | continuous | self-limiting |
|---|---:|---:|
| 600 | 0.006 | 0.006 |
| 700 | 0.114 | 0.100 |
| 800 | 0.268 | 0.236 |
| 850 | 0.293 | 0.267 |
| 900 | 0.304 | 0.281 |
| 950 | 0.310 | 0.2825 |

Between 850 and 950 K the continuous result rises by 5.9 % and the self-limiting result by 5.8 %, while \(k_s\) rises by a factor of 6.5. The reported plateau is compatible with both. The near equality of the two figures is owed to the feed chosen: the continuous rise does not depend on the feed, whereas the self-limiting rise is about 10 % at \(5.5\times10^{-5}\) and 0.4 % at \(7\times10^{-5}\). The self-limiting curve still rises because at 850 K the monolayer is not quite complete after 1 s.

Equation (6) shows how well the barrier is hidden at 900 K. The surface carries \(0.0203/1.0203=0.0199\) of the resistance. Its term in square brackets is 1.184 eV, and \(E_{\rm tr}=0.0127\) eV. Hence

\[
E_{\rm app}=0.0199\times1.184+0.9801\times0.0127
=0.036\ \text{eV}.
\]

The slope between 895 and 905 K from direct integration is also 0.036 eV. An Arrhenius plot of the plateau would reveal almost nothing of the 1.30 eV barrier.

**The measurement that separates them**

Now hold the wafer at 900 K and change the pulse length at constant feed. The growth per cycle in nm is:

| Pulse (s) | continuous | self-limiting |
|---|---:|---:|
| 0.25 | 0.076 | 0.076 |
| 0.5 | 0.152 | 0.151 |
| 1 | 0.304 | 0.281 |
| 2 | 0.608 | 0.2825 |
| 4 | 1.217 | 0.2825 |

Going from 1 to 2 s doubles the continuous thickness but raises the self-limiting one by only 0.6 %. Direct integration of the diffusion equation at 0.25, 1, 2 and 4 s agrees with (4) and (5) to about one part in \(10^5\) for both surfaces.

The first two rows carry a warning. Between 0.25 and 0.5 s the continuous thickness doubles and the self-limiting one very nearly does. Differentiating (5) shows why:

\[
\frac{d\theta}{dE}
=\frac{1-\theta}{N[(1-\theta)R_{\rm tr}+R_s]} .
\]

While \((1-\theta)R_{\rm tr}\gg R_s\), this is close to the constant \(1/(NR_{\rm tr})\): the gas sets the uptake even though the surface can saturate. The response falls off once the free fraction \(1-\theta\) becomes comparable with \(R_s/R_{\rm tr}\), here about 2 %. A dose series that stops early can therefore make a self-limiting process look continuous. When gas transport is the main resistance, the series must reach doses at which continuous growth would clearly exceed one monolayer, which in this example means pulses longer than the nominal 1 s.

The series must also raise the dose that reaches the layer. If the source runs down during a long pulse, \(E\) may stop increasing, and the thickness will level off on either surface. A shortage of group-V reactant breaks the assumption that all captured metal becomes film, and could also limit the thickness. A flat dose response supports self-limitation only when these causes have been excluded.

**How far the model can be trusted for a real reactor**

Between 850 and 950 K, GaAs growth from trimethylgallium can be limited by gas transport. The self-limiting surface is a hypothetical twin with the same gas and initial capture rate; I do not claim that real GaAs self-limits at 900 K. Several inputs are uncertain, among them the strength of thermal diffusion. The value \(\alpha=0.5\) is probably low: a kinetic-theory estimate with Lennard-Jones parameters gives about 0.7 to 0.8 at 300 K and about 1.2 at 900 K, and with this temperature-dependent \(\alpha\) the continuous growth per cycle at 900 K is 0.21 to 0.23 nm and the rise from 850 to 950 K about 2 %. Changing \(\alpha\) from 0 to 1 lowers the continuous growth per cycle at 900 K from 0.41 to 0.22 nm, and the rise from 850 to 950 K from 8.6 to 2.9 %. The absolute rate is thus poorly predicted, but with the capture velocity used here a weak temperature dependence survives across this range of \(\alpha\). It does require fast capture: if \(k_s\) were ten times smaller, the surface would carry a considerable share of the resistance at 850 K, and the plateau would be lost.

A real gas layer also changes with temperature. Suppose, as an illustration, that \(\delta\) scales as the mean gas temperature to the power 0.35. It then thickens by 3.0 % over the plateau, which would offset about half of the calculated rise at \(\alpha=0.5\) and essentially all of it at \(\alpha=1\). The true exponent depends on the flow, and a larger one could turn the rise into a slight fall. For a flow of 100 cm/s in a channel 3 cm high, a 5 cm wafer consumes about 8 % of the precursor, so growth would be somewhat slower downstream. Gallium evaporation appears minor: its estimated vapour fraction at 950 K is 0.02 % of the feed fraction. Gas-phase reactions and detailed reactor flow are not included.

**Recommendation**

The temperature data should be kept, but described only as showing that the growth per cycle at a 1 s pulse depends weakly on temperature between 850 and 950 K. They do not exclude an activated surface step, because a self-limiting surface that reacts slowly also gives a flat result once the dose is large enough to fill it. The claim of self-limitation should be withdrawn unless the authors add a dose series at fixed temperature, with complete purges and adequate group-V supply. For the parameters used here, pulses of 1, 2 and 4 s would suffice: thicknesses in the ratio 1:2:4 would indicate continuous deposition, and nearly equal thicknesses would support the authors' interpretation. The numerical output below gives the values behind this comparison.

## Computed results

```
INPUTS (rough typical values)
pressure 76 Torr; cold edge 300 K
gas layer 1.0 cm; feed mole fraction 6.0e-05
D at cold edge 4.00 cm2/s; exponent m 1.75
thermal diffusion factor 0.50; q -0.25
capture velocity 10 cm/s at 700 K
surface activation energy 1.30 eV
lattice constant 0.565 nm; monolayer 0.2825 nm
Ga site density 6.265e+14 cm^-2
AT 900 K
layer average M 0.8530
capture velocity 1202 cm/s
Rtr 8.717e-20 cm2 s; Rs 1.767e-21 cm2 s
Rs/Rtr 0.0203; continuous flux 6.746e+14 cm^-2 s^-1
cold-edge diffusion time 0.250 s
surface-only apparent energy 1.184 eV
transport-only apparent energy 0.0127 eV
total apparent energy: formula 0.0360 eV
total apparent energy: simulation 0.0360 eV
GPC FOR 1 s PULSE: T (K), continuous (nm), self-limiting (nm)
600  0.0063  0.0062
700  0.1144  0.1000
800  0.2682  0.2357
850  0.2930  0.2670
900  0.3042  0.2809
950  0.3103  0.2825
850 to 950 K: continuous +5.90 %
850 to 950 K: self-limiting +5.81 %
850 to 950 K: capture velocity ratio 6.48
GPC AT 900 K: pulse (s), continuous (nm), self-limiting (nm)
0.25  0.0760  0.0758
0.50  0.1521  0.1508
1.00  0.3042  0.2809
2.00  0.6084  0.2825
4.00  1.2168  0.2825
GPC ratio, 2 s to 1 s: continuous 2.0000
GPC ratio, 2 s to 1 s: self-limiting 1.0058
pulse for one continuous monolayer 0.929 s
largest relative error: continuous 1.2e-05
largest relative error: self-limiting 1.0e-05
flat-limit change, 850 to 950 K +0.0007 %
THERMAL DIFFUSION: factor, GPC at 900 K (nm), 850-950 K change (%)
0.00  0.4123  +8.57
0.50  0.3042  +5.90
0.75  0.2588  +4.44
1.00  0.2189  +2.91
OTHER EFFECTS (rough estimates)
layer thickening, 850 to 950 K 3.0 %
flow 100 cm/s, channel 3 cm, wafer 5 cm: depletion 7.7 %
Ga vapour/feed fraction at 950 K 0.022 %
implied capture probability at 950 K 0.28
```
